Steady Oxide Thickness and Metal Recess in Oxidise-and-Dissolve Etching

**Definitions and conventions**

A flat metal surface is covered by an oxide film of thickness x, and the film is in contact with an etching liquid. Two processes run at once. The metal oxidises at the metal–oxide face, which thickens the film, and the oxide dissolves at the liquid face, which thins it. The symbols are:

- k, the oxide thickness dissolved per unit time, taken as constant;
- B, the parabolic constant, defined so that a film growing from zero without dissolution obeys x² = Bt;
- M, the recess, meaning the thickness of metal consumed since t = 0;
- R, the volume of oxide made from one volume of metal;
- x₀, the oxide thickness at t = 0.

The recess M is the displacement of the metal–oxide face. It is not the position of the outer surface, which also depends on how much oxide is present. Lengths are in nm and times in min. No fundamental constant enters the main equations, so they read the same in atomic units.

Three assumptions hold throughout. The volume change on oxidation is taken up normal to the surface. All metal that leaves does so as dissolved oxide, with no direct loss of metal ions through the film. The rate k does not depend on x.

The result to be derived is that the film tends to the thickness

x* = B/(2k)

and that the recess rate then equals

dM/dt = k/R,

in which B does not appear.

**First derivation: the rate equation of the film**

The parabolic law follows from diffusion. Let N be the number of oxidant particles bound in unit volume of oxide. Let mobile oxidant, with diffusivity D, have the concentration φN at the liquid face. At the metal it reacts at once, so its concentration there is zero. If the profile between the faces is a straight line, the flux towards the metal is DφN/x. Every N particles that arrive make one unit volume of oxide, so the growth rate in thickness is this flux divided by N:

growth rate = Dφ/x = B/(2x), with B = 2Dφ.

Without dissolution, dx/dt = B/(2x) gives 2x dx = B dt, hence x² − x₀² = Bt, as the definition of B requires.

The straight profile is an approximation. Diffusion levels the profile in a time of order x²/D, while growth changes the thickness in a time of order x/(Dφ/x) = x²/(Dφ). The ratio of the first time to the second is φ, so the approximation needs φ ≪ 1. Dissolution adds a third time, x/k; the ratio of x²/D to it is kx/D = φx/x*, so a film much thicker than x* also needs φx/x* ≪ 1.

With dissolution, growth minus loss gives

dx/dt = B/(2x) − k.

The growth term depends on the thickness present now, not on the time elapsed. Subtracting kt from √(Bt) would therefore be wrong: it would assign to a film kept thin by dissolution the slow growth of a thick one.

Setting dx/dt = 0 gives B/(2x*) = k, that is, x* = B/(2k). For x < x* growth exceeds dissolution and the film thickens; for x > x* it thins. The film therefore moves towards x* from either side. Close to x*, write x = x* + δ and expand to first order in δ:

dδ/dt = −[B/(2x*²)] δ.

Since B = 2kx*, the bracket equals k/x*. The deviation decays as exp(−t/τ) with

τ = x*/k = B/(2k²).

One volume of metal makes R volumes of oxide, so metal is consumed at the growth rate divided by R:

dM/dt = B/(2xR).

At x = x* the growth rate equals k, and dM/dt = k/R. The constant B cancels because of a feedback. If oxidation is made faster at fixed k, the film thickens until the longer diffusion path has brought growth back to the dissolution rate.

**The approach to the steady state**

The rate equation can be solved in closed form. Put u = x/x*, u₀ = x₀/x* and s = t/τ. Because τ/x* = 1/k and B/(2x*) = k,

du/ds = (1/k)(k/u − k) = (1 − u)/u.

Separating the variables gives u du/(1 − u) = ds. Since u/(1 − u) = −1 + 1/(1 − u), integration from the starting point yields

u + ln|1 − u| = u₀ + ln|1 − u₀| − s.

The film does not cross u = 1, so u − 1 keeps its sign. Exponentiating and multiplying both sides by e⁻¹ gives

(u − 1) exp(u − 1) = (u₀ − 1) exp(u₀ − 1) exp(−s).

The Lambert function W is defined by W(z) exp(W(z)) = z. Therefore

x(t) = x* {1 + W[(u₀ − 1) exp(u₀ − 1) exp(−t/τ)]}.

The principal branch applies, because u ≥ 0 means u − 1 ≥ −1.

For a bare surface at early times, u₀ = 0 and u is small. The integrated equation then reads s = −u − ln(1 − u) ≈ u²/2, so x ≈ x*√(2t/τ). Since 2x*²/τ = 2kx* = B, this is x ≈ √(Bt), the growth without dissolution. Keeping the next term, u³/3, gives x ≈ √(Bt) − (2/3)kt. The relative correction √(2t/τ)/3 vanishes slowly: the film is already 5 % below √(Bt) at t = 0.01τ and 14 % below at t = 0.1τ.

The depth needs no further integral. From the two rate equations, R dM/dt = dx/dt + k, and integration from t = 0 gives

M(t) = [kt + x(t) − x₀]/R.

At late times M tends to kt/R + (x* − x₀)/R. The rate has lost B, but the depth has not: the start-up leaves a fixed offset containing x* = B/(2k). For an initially bare surface the ratio of the offset to the steady part is x*/(kt) = τ/t. The claim that recess depends on dissolution alone is thus a statement about the rate for t ≫ τ and, if the starting oxide is much thicker than x*, for t ≫ x₀/k as well, since dissolution needs about the time x₀/k to thin such a film. As k tends to zero, τ grows as 1/k², and the steady regime moves out of reach. With k = 0 the recess is M = [√(x₀² + Bt) − x₀]/R, which is governed by oxidation.

**A worked example**

Take B = 60 nm²/min, k = 10 nm/min and x₀ = 1 nm, for tungsten covered by WO₃. With rough densities of 19.3 and 7.2 g/cm³, the volumes per mole of tungsten are 9.525 cm³ in the metal and 32.200 cm³ in the oxide. Then

R = 3.380 (the ratio of the unrounded volumes),
x* = 60/(2 × 10) = 3.00 nm = 30.0 Å,
τ = 3.00/10 = 0.300 min,
dM/dt = 10/3.380 = 2.96 nm/min = 0.493 Å/s.

The film is 1.96 nm thick at 0.1 min, 2.56 nm at 0.3 min and 2.96 nm at 1 min. After 5 min the steady part of the recess is 50/3.380 = 14.79 nm. The offset is (3.00 − 1.00)/3.380 = 0.59 nm, or 4.0 % of the steady part, and the total is 15.38 nm. The offset is positive because the film starts thinner than x*, so the metal at first oxidises faster than in the steady state. An initial oxide thicker than x* would give a negative offset. The incorrect expression √(Bt) − kt would give a film thickness of −32.7 nm at 5 min. The digits shown follow from the chosen inputs and overstate what the densities support: an oxide density of 7.16 or 7.27 g/cm³ gives R = 3.40 or 3.35, and a less dense film of 6.5 g/cm³ gives R = 3.74 and a total of 13.9 nm.

**Second derivation: fluxes through a stationary film**

The second route does not use the parabolic law or follow the film in time. It supposes that a steady film of thickness L exists and asks what must flow through it.

Consider the metal atoms first. Let V_ox be the volume of oxide that contains one mole of metal, and V_m the volume of one mole of the metal itself, so that R = V_ox/V_m. Dissolution removes an oxide volume k per unit area and time, and with it the molar flux

J = k/V_ox.

A steady film stores a constant amount of metal, so the same flux must enter it from below. The metal therefore recedes at

dM/dt = J V_m = k V_m/V_ox = k/R.

No property of the oxidation process has been used except that it can maintain the film. The form J V_m also shows the role of R. If dissolution is quoted as a thickness rate, R is needed to convert it; if it is quoted as a molar flux, the recess rate follows without R. In the example J corresponds to 3.12 tungsten atoms per nm² per second.

The thickness follows from the oxidant. Let y run from the liquid face (y = 0) to the metal face (y = L), and work in the frame in which both faces are at rest. The oxide is removed at y = 0 at the rate k and replaced at y = L at the same rate, so the solid oxide drifts towards the liquid with speed k. It carries the mobile oxidant, of concentration c, along with it. The flux of mobile oxidant towards the metal is therefore

j = −D dc/dy − kc,

where the minus sign of the second term records that the drift opposes the supply. In the steady state j is the same at every y. At the metal c = 0, and the arriving oxidant must make new oxide at the rate k, which takes kN particles per unit area and time. Hence j = kN, and

−D dc/dy = k(N + c).

Separating variables gives dy = −(D/k) dc/(N + c). As y goes from 0 to L, c goes from φN to 0, so

L = (D/k) ln[(N + φN)/N] = (D/k) ln(1 + φ).

Inserting D = B/(2φ) gives

L = [B/(2k)] × ln(1 + φ)/φ ≈ [B/(2k)] (1 − φ/2).

For φ ≪ 1 this is the thickness found before. The correction is negative because the drift carries some mobile oxidant back towards the liquid, so that a slightly shorter path is needed for the same supply. With φ = 0.01 the film is 0.50 % thinner than B/(2k).

This steady state was tested with a time-dependent diffusion calculation for a film with two moving faces, using φ = 0.01, R = 3.380 and a 1 nm starting film. The calculation does not impose the parabolic law. For B = 30, 60 and 120 nm²/min at k = 10 nm/min, the final thickness was 1.493, 2.985 and 5.970 nm, in agreement with (D/k) ln(1 + φ). The recess rate was 2.958 nm/min in all three cases. At fixed B = 60 nm²/min, changing k to 5 and 20 nm/min gave recess rates of 1.48 and 5.92 nm/min, in proportion to k. With dissolution switched off, the same calculation gave a parabolic constant of 59.80 instead of 60 nm²/min, a difference of 0.3 %, which is within the order-φ accuracy expected of the straight profile.

**What each derivation assumes**

The first derivation assumes the growth law B/(2x) at every moment. In return it shows that the steady state is reached from any starting thickness, how long this takes and what depth offset remains. The second assumes that a steady film exists and says nothing about the approach to it. In return its thickness includes the drift of the oxide, and its recess rate rests on counting metal atoms alone.

The atom count suggests that k/R should survive a change of growth law. Let the growth rate be any function g(x) that decreases with x and takes the value k at some x*, where its slope is not zero. Then dx/dt = g(x) − k has a stable steady state at x*, because a small deviation obeys dδ/dt = g′(x*) δ with g′(x*) < 0. The relaxation time is 1/|g′(x*)|, which need not equal B/(2k²): it does for the first case below, while the second gives 0.26 min instead of 0.30 min. The recess rate there is g(x*)/R = k/R. Two cases show what changes and what can fail.

*Finite reaction rate at the metal.* Let the oxidant react with the metal at a rate r times its concentration cᵢ there. Equal diffusion and reaction fluxes, D(φN − cᵢ)/x = r cᵢ, give cᵢ = φN/(1 + rx/D). The growth rate r cᵢ/N is then

g = φ/(x/D + 1/r) = B/(A + 2x), with A = 2D/r.

Setting g = k gives x* = (B/k − A)/2, which is positive only if k < B/A. For A = 1 nm the example film is (6 − 1)/2 = 2.5 nm thick instead of 3 nm, and the recess rate is still 2.96 nm/min. The limit is B/A = 60 nm/min. At k = 80 nm/min dissolution wins at every thickness, and the 1 nm starting film is gone after 0.023 min. The bare metal then recedes at B/(AR) = 60/3.380 = 17.75 nm/min, a rate set by oxidation. The ideal parabolic law hides this failure because its growth rate diverges as x tends to zero.

*High field in a thin film.* Suppose instead that growth is carried by ions of charge ze, driven by a fixed potential drop V across the film. The field is V/x. If the top of the hopping barrier lies a distance a, half a hop, from the ion's site, the field lowers the forward barrier and raises the backward one by zeVa/x. The net hopping rate is then proportional to exp(ℓ/x) − exp(−ℓ/x) = 2 sinh(ℓ/x), where ℓ = zeVa/(k_B T) and k_B is the Boltzmann constant. Choosing the prefactor so that thick films, x ≫ ℓ, obey B/(2x) gives

g = [B/(2ℓ)] sinh(ℓ/x), and hence x* = ℓ/arcsinh(2kℓ/B).

With V = 0.5 V, z = 2, a = 0.15 nm and k_B T = 0.02569 eV, ℓ = 0.15/0.02569 = 5.84 nm. The field at 3 nm would be 1.67 MV/cm. Since ℓ exceeds the film thickness, the linear law is poor here: at fixed B the steady film is 4.11 nm, 37 % thicker than the parabolic value. These parameters are illustrative: the prefactor was matched to B, and the field of 1.2 MV/cm in the steady film is below the several MV/cm at which anodic oxides usually grow, so the thickness is not a prediction for WO₃. The recess rate remains 2.96 nm/min, provided that the field does not also change k. Numerical integration of both growth laws confirmed these thicknesses and the unchanged rate.

**Tungsten in a peroxide etch**

The example's film of a few nanometres and recess of a few nanometres per minute lie in the rough range expected for tungsten in peroxide-type etchants near room temperature; the individual constants are round choices, not measurements. B in particular is an effective constant. With φ = 0.01 it implies D = 5 × 10⁻¹³ cm²/s and about 0.9 mol/L of mobile oxidant, counted as oxygen atoms, in the oxide, and growth this fast is not expected from thermal diffusion through dense WO₃ at room temperature. Nothing here shows that the real film grows parabolically, so the thickness B/(2k) is a model value, whereas the rate k/R does not depend on the growth law as long as the film persists and k does not depend on its thickness. If thinner films dissolve faster, B enters the rate: with k proportional to exp(0.5 nm/x) and equal to 10 nm/min at 3 nm, the parabolic film gives 3.9 nm/min for B = 30 nm²/min and 2.7 nm/min for B = 120 nm²/min. One assumption open to doubt is that of a dense WO₃ film, since an oxide in contact with water may be hydrated. For WO₃·H₂O, with a rough density of 5.5 g/cm³, R rises to 4.77. At the same thickness rate k the recess falls to 10/4.77 = 2.10 nm/min, a change of −29 %. At the same molar flux J it would not change. The size of the shift is uncertain by a few points: a hydrate density of 5.75 g/cm³ gives R ≈ 4.6 and about −26 %. Porosity, grain structure and pattern geometry are outside the model.

Two further effects act through k. With an assumed dissolution barrier E = 0.5 eV, warming the bath by 1 K from T = 298.15 K multiplies k by exp{(E/k_B)[1/T − 1/(T + 1 K)]}, which raises the steady recess rate by 6.7 % while the film persists. The depth after 5 min rises by 6.1 % if B is unchanged, because the offset shrinks, and by more if B also rises with temperature. Dissolved tungsten also slows dissolution as it accumulates at the surface. Let the rate fall linearly to zero at a saturation concentration c_s, and let the product diffuse away, with diffusivity D_l, through a liquid layer of thickness d. The balance for the wall concentration c_w is

J(1 − c_w/c_s) = D_l c_w/d.

For d = 50 μm, D_l = 10⁻⁹ m²/s and c_s = 100 mmol/L, c_w is 0.26 mmol/L and the recess rate falls by 0.26 %. These three values are assumed, and the result is sensitive to them: in an unstirred bath the rate is 3 % lower after 5 min, and with d = 50 μm but c_s = 1 mmol/L it is 21 % lower.

For control of the recess rate, the model therefore points to the dissolution step, including the bath temperature and, where the product is removed slowly, the stirring, provided that the film persists, k does not depend on the film thickness and the etch lasts much longer than both τ and x₀/k. Changing the oxidant concentration leaves the steady rate unaltered only if it changes B and not k, and only while B/A stays above k: with A = 1 nm, lowering B to 8 nm²/min removes the film and the rate drops to 8/3.380 = 2.37 nm/min. The depth after a finite time shifts with B in any case, through the offset. In a peroxide bath it has to be checked whether k changes with the oxidant concentration, because peroxide may also take part in dissolving the oxide.

Values computed for the example and the checks

```
parabolic constant B = 60.0 nm^2/min
oxide dissolution rate k = 10.0 nm/min
starting oxide x0 = 1.0 nm, temperature = 298.15 K
densities W, WO3, WO3.H2O = 19.3, 7.2, 5.5 g/cm^3
molar volumes W, WO3 = 9.525, 32.200 cm^3/mol
volume ratio R = 3.380
steady oxide thickness = 3.000 nm = 30.00 angstrom
steady metal recess rate = 2.958 nm/min = 0.4930 angstrom/s
relaxation time tau = 0.300 min
B from diffusion run, no dissolution = 59.80 nm^2/min
diffusion runs: B nm^2/min, k nm/min, x nm, B/(2k) nm, recess nm/min
     30    10   1.4925   1.5000   2.9582
     60    10   2.9851   3.0000   2.9582
    120    10   5.9702   6.0000   2.9582
     60     5   5.9702   6.0000   1.4791
     60    20   1.4925   1.5000   5.9165
oxide thickness at 0.1 min, tau, 1 min = 1.959, 2.563, 2.963 nm
metal removed in 5 min = 15.383 nm
  steady part 14.791 nm, start-up offset 0.592 nm
  offset / steady part = 4.00 %
wrong shortcut sqrt(Bt)-kt at 5 min = -32.7 nm
interface reaction: A = 1.0 nm, limit B/A = 60.0 nm/min
  film 2.500 nm, recess 2.958 nm/min
  at k = 80 nm/min film gone after 0.0228 min, bare recess 17.75 nm/min
high field: drop 0.5 V, charge 2 e, half hop 0.15 nm
  kT = 0.02569 eV, length ell = 5.838 nm
  field at x* = 1.67 MV/cm
  film 4.114 nm (+37.1 %), recess 2.958 nm/min
oxidant content phi = 0.01: film thickness changes by -0.50 %
hydrated film: R = 4.769, recess 2.097 nm/min (-29.1 %)
tungsten flux = 3.117 atoms/(nm^2 s)
liquid: layer 50 um, D 1e-09 m^2/s, saturation 100 mmol/L
  wall concentration 0.258 mmol/L, recess change -0.26 %
bath 1 K warmer, barrier 0.5 eV: recess +6.72 %
```
